\section*{Isolated particles in the Greenwood growth law}

A copper line at 900~K contains spherical cobalt particles that exchange solute through the copper. Large particles grow at the expense of small ones. The Greenwood law predicts how fast the mean radius rises, and it treats each particle as if it were alone in the matrix. This tutorial locates that assumption, removes it to first order, and evaluates the correction for a model line.

\subsection*{The law with isolated particles}

Let $c$ be the number of solute atoms per volume. It equals $c_p$ in the particles, $c_e$ in copper at a flat interface and $c_m$ in the matrix on average. Solute moves by lattice diffusion with diffusivity $D$. Misfit strain is left out, and the interface holds local equilibrium. For radii $R$ well above the capillary length $l$, the linear Gibbs--Thomson relation gives the concentration at a particle surface:
\begin{equation}
c(R)=c_e\left(1+\frac{l}{R}\right),\qquad c_m=c_e\left(1+\frac{l}{R^*}\right).
\end{equation}
The second relation defines the critical radius $R^*$, at which a particle neither grows nor shrinks.

In quasi-steady diffusion around one particle, $\nabla^2c=0$. \emph{The assumption enters through the outer boundary condition}: $c$ tends to $c_m$ far away, with no other particle in between. The solution is
\begin{equation}
c(r)=c_m+\left[c(R)-c_m\right]\frac{R}{r}.
\end{equation}
The inward flux per area at $r=R$ is $D[c_m-c(R)]/R$. Dividing by $c_p-c_e$, with $c(R)$ replaced by $c_e$ in this difference, gives
\begin{equation}
\frac{dR}{dt}=\frac{A}{R}\left(\frac{1}{R^*}-\frac{1}{R}\right),\qquad A=\frac{D\,l\,c_e}{c_p-c_e}.
\end{equation}

The total particle volume is taken as constant, so the average of $R^2\,dR/dt$ over all particles vanishes. This gives $R^*=\bar R$, the mean radius. The growth rate is largest at $R=2R^*$, where it equals $A/(4R^{*2})$. Greenwood's estimate follows this fastest-growing particle and takes its ratio to $R^*$ as fixed. The cube of its radius then rises at three times the rate $A$, and with $\bar R=R_0$ at $t=0$,
\begin{equation}
\bar R^3=R_0^3+\frac{3}{8}At.
\end{equation}

\subsection*{Letting the neighbours respond}

Now let there be $n$ particles per volume at uncorrelated positions. Around a chosen particle, write the smoothed matrix concentration as $c_m+\delta(r)$. Where $\delta=0$, the neighbours take up no net solute, because their total volume is constant. Where $\delta\neq0$, a neighbour of radius $R_i$ takes up an additional $4\pi DR_i\delta$ per time, to leading order. Balancing diffusion against this uptake gives
\begin{equation}
\nabla^2\delta=\kappa^2\delta,\qquad \kappa^2=4\pi n\bar R.
\end{equation}
The solution that equals $c(R)-c_m$ at the surface and vanishes far away is
\begin{equation}
\delta(r)=\left[c(R)-c_m\right]\frac{R}{r}\,e^{-\kappa(r-R)}.
\end{equation}
The neighbours therefore screen the diffusion field over the length $1/\kappa$. The gradient at the surface is steeper, and the growth rate gains a factor:
\begin{equation}
\frac{dR}{dt}=\frac{A}{R}\left(\frac{1}{R^*}-\frac{1}{R}\right)(1+\kappa R).
\end{equation}
Growing particles grow faster and shrinking particles shrink faster, at given $R$ and $R^*$.

\subsection*{From particle volume fraction to screening}

Let $\phi$ be the volume fraction of particles and $w$ the standard deviation of the radii divided by $\bar R$. For a symmetric size distribution, the mean of $R^3$ is $\bar R^3(1+3w^2)$. Since $\phi$ is $n$ times the mean particle volume,
\begin{equation}
\eta\equiv\kappa\bar R=\sqrt{\frac{3\phi}{1+3w^2}}.
\end{equation}
With $\phi$ and $w$ constant in time, $\eta$ is constant too. The correction therefore changes the rate coefficient and leaves the cubic time dependence intact.

Volume conservation must be applied again, now with the extra factor:
\begin{equation}
\frac{R^*}{\bar R}=\frac{1+\eta(1+w^2)}{1+\eta}\approx1+\eta w^2.
\end{equation}
The critical radius is now slightly above the mean, because screening gives the large particles more weight in the balance.

\subsection*{The corrected growth law}

Set $u=R/R^*$. To first order, $\kappa R^*$ may be replaced by $\eta$, so
\begin{equation}
\frac{dR}{dt}=\frac{A}{R^{*2}}f(u),\qquad f(u)=\frac{(u-1)(1+\eta u)}{u^2}.
\end{equation}
For $\eta<1$, setting $f'(u)=0$ gives
\begin{equation}
u_m=\frac{2}{1-\eta},\qquad f(u_m)=\frac{(1+\eta)^2}{4}.
\end{equation}
Following this particle at fixed $u_m$, as before, means $u_m\,dR^*/dt=Af(u_m)/R^{*2}$. Hence
\begin{equation}
\frac{dR^{*3}}{dt}=\frac{3}{8}A(1-\eta)(1+\eta)^2\approx\frac{3}{8}A(1+\eta).
\end{equation}
Converting from $R^*$ to the mean radius divides the rate by $1+3\eta w^2$, to first order. The result is
\begin{equation}
\bar R^3=R_0^3+\frac{3}{8}At\left[1+\eta(1-3w^2)\right].
\end{equation}
At fixed $w$, the relative correction to the rate grows as $\sqrt{\phi}$. A fourfold volume fraction doubles it. At given $\phi$ and $w$ it does not depend on $D$, $l$ or temperature, which act through $A$.

\subsection*{Size of the correction in the copper line}

The model line has an assumed particle volume fraction of 0.1\% and an assumed relative width $w=0.2$. These give $\eta=0.0518$ and a relative increase in the coarsening rate of
\begin{equation}
\eta(1-3w^2)=4.6\,\%.
\end{equation}
The screening length is 19.3 mean radii, while the typical spacing $n^{-1/3}$ is 16.7 mean radii. The screening length exceeds the spacing, in line with the use of a smoothed concentration.

For a radius in nanometres, the time scale is needed as well. For nearly pure particles in a dilute matrix, $l=2\sigma\Omega/(k_BT)$, with interface energy $\sigma$ and atomic volume $\Omega$ in the particle. The following are assumed: $\sigma=0.2$~J/m$^2$, $\Omega=0.011$~nm$^3$, $D=30$~nm$^2$/s, $c_e/c_p=0.5$\% and $R_0=5$~nm. They give $l=0.354$~nm and $A=0.0534$~nm$^3$/s.

After an anneal of 36000~s, the isolated-particle law predicts a mean radius of 9.46~nm. The corrected law predicts 9.58~nm, a difference of 0.12~nm. In terms of thermal budget, the corrected law reaches the first of these radii in a time shorter by 4.4\%.

\subsection*{Comparison with the LSW closure}

Following the fastest-growing particle is a separate assumption. The Lifshitz--Slyozov--Wagner (LSW) theory replaces it by a condition on the whole size distribution. If $R^{*3}$ rises at the rate $KA$, then
\begin{equation}
\frac{du}{dt}=\frac{A}{R^{*3}}\left[f(u)-\frac{K}{3}u\right].
\end{equation}
LSW select the value of $K$ at which the bracket touches zero from below, so $K$ is three times the maximum of $f(u)/u$. For $\eta=0$ the maximum lies at $u=3/2$ and gives $K=4/9$. To first order, screening multiplies this maximum by $1+\eta u$ at $u=3/2$:
\begin{equation}
K\approx\frac{4}{9}\left(1+\frac{3}{2}\eta\right).
\end{equation}
Without screening, changing the closure from Greenwood to LSW raises the rate coefficient from $3/8$ to $4/9$ of $A$, that is, by 18.5\%. In the model line this exceeds the screening correction of 4.6\% found with Greenwood's closure. An estimate of the absolute coarsening rate at this volume fraction therefore gains more from the LSW coefficient than from screening alone.